**Mertz phase correction tested on a known synthetic infrared spectrum**

The program recovers a spectrum $S(k)$ from an interferogram recorded from $-a$ to $L$, using a ramp weight around the burst and a phase $\phi(k)$ estimated from the short two-sided section. The interferogram is computed by direct quadrature, and the recovered spectrum is compared with a separate convolution integral over energy. Assertions cover the ramp, the step weight and a deliberate phase error, as well as the leading relative error $\phi'(k)/a$ for a smooth spectrum. Further assertions cover the leading error of the phase estimate, the double counting caused by unit weight, the cancellation in a sample-to-background ratio, and the noise formula. In the example the largest transmittance error against the apodized truth is $3.5\times10^{-4}$. A narrow line of apodized optical depth 0.4495 is returned as 0.4489 with the ramp and as 0.2915 with unit weight. The program also prints estimates for detector droop, beam divergence and wafer reflections. The wafer estimate, a rise of about 0.066 in the main-band optical depth, leaves out reflection at the film's own surfaces and is somewhat low.

## Numerical check

```python
"""Mertz phase correction of a single-sided infrared interferogram.

Result under test: with I(x) = (1/pi) int S(k) cos(k x - phi(k)) dk,
the estimate 2 Re[exp(i phi) int w A I exp(-i k x) dx] recovers S blurred by
the apodization A.  The ramp w rises from 0 to 1 over -a < x < a.
For a smooth S the leading relative error is (d phi/dk)/a.
S: spectrum, k: angular wavenumber, x: optical path difference,
phi: instrument phase, a: short side of the record, L: long side.
Energies are in eV and path differences in micrometres.
"""
import numpy as np
from scipy import constants as const

hbar_c = const.hbar * const.c / const.e * 1e6
hartree = const.physical_constants["Hartree energy in eV"][0]
bohr_um = const.physical_constants["Bohr radius"][0] * 1e6
assert np.isclose(const.alpha / hartree / bohr_um, 1 / hbar_c, rtol=1e-7)
per_cm = const.e / (const.h * const.c) / 100

# Synthetic truth: round parameters, rough values for a thermal oxide film.
# Optical depth is absorption only, without reflection or interference
# at the film's surfaces.
energy = np.arange(1, 7000) * 1e-4
wave = energy / hbar_c
dk = wave[1] - wave[0]
source_energy = 0.18
u = energy / source_energy
source = u**4 * np.exp(2 * (1 - u**2))
film_nm, absorption_per_cm = 200.0, 3.0e4
film_depth = film_nm * 1e-7 * absorption_per_cm
centres = np.array([0.100, 0.133, 0.200])
widths = np.array([0.006, 0.009, 0.001])
depths = np.array([0.1 * film_depth, film_depth, 0.5])
optical_depth = sum(d / (1 + (2 * (energy - c) / w)**2)
                    for c, w, d in zip(centres, widths, depths))
sample = source * np.exp(-optical_depth)

phase_constant, phase_shift_um, phase_quadratic = 0.3, 0.25, 0.6


def instrument_phase(e):
    return (phase_constant + phase_shift_um * e / hbar_c
            + phase_quadratic * (e / 0.2)**2)


def instrument_delay(e):
    return phase_shift_um + 2 * phase_quadratic * e / 0.2**2 * hbar_c


step = 0.6
path = step * (np.arange(4352) - 256)
nfft = 16384
grid_energy = 2 * np.pi * np.arange(nfft // 2 + 1) / (nfft * step) * hbar_c


def record(spectra):
    """Interferograms by direct quadrature of the defining integral."""
    phi = instrument_phase(energy)[:, None]
    cosine_part, sine_part = spectra * np.cos(phi), spectra * np.sin(phi)
    rows = []
    for start in range(0, len(path), 256):
        angle = np.outer(path[start:start + 256], wave)
        rows.append(np.cos(angle) @ cosine_part + np.sin(angle) @ sine_part)
    return np.vstack(rows) * dk / np.pi


def mertz(signal, weighting="ramp", phase_error=0.0):
    """Return spectrum, phase used, burst index and total window."""
    centre = int(np.argmax(np.abs(signal)))
    n = np.arange(len(signal)) - centre
    weight = {"ramp": np.clip((n + centre) / (2 * centre), 0, 1),
              "step": np.heaviside(n, 0.5),
              "flat": np.ones(len(n))}[weighting]
    window = weight * np.cos(np.pi * n / (2 * n[-1]))**2
    short = np.where(np.abs(n) <= centre,
                     np.cos(np.pi * n / (2 * centre))**2, 0)

    def transform(values):
        buffer = np.zeros(nfft)
        buffer[n % nfft] = values
        return step * np.fft.rfft(buffer)

    phase = -np.angle(transform(signal * short)) + phase_error
    spectrum = 2 * np.real(transform(signal * window) * np.exp(1j * phase))
    return spectrum, phase, centre, window


signals = record(np.column_stack([source, sample]))
bg_signal, film_signal = signals.T
bg, bg_phase, centre, window = mertz(bg_signal)
film, film_phase, film_centre, _ = mertz(film_signal)
assert centre == film_centre
origin = path[centre]
short_side = centre * step
long_side = path[-1] - origin

in_band = (grid_energy > 0.06) & (grid_energy < 0.35)
near = np.min(np.abs(grid_energy[:, None] - centres), axis=1) < 0.003
pick = np.where(in_band & (near | (np.arange(len(grid_energy)) % 8 == 0)))[0]
e_pick = grid_energy[pick]
k_pick = e_pick / hbar_c


def even_kernel(kappa):
    z = kappa * long_side / np.pi
    return long_side * (np.sinc(z) + 0.5 * np.sinc(z - 1)
                        + 0.5 * np.sinc(z + 1))


def odd_kernel(kappa, ramp):
    """Sine transform of the odd part of the weight times apodization."""
    def bare(q):
        q = np.where(np.abs(q) < 1e-7, 1e-7, q)
        return ((np.sinc(q * ramp / np.pi) - np.cos(q * long_side))
                * step / 2 / np.tan(q * step / 2))
    shift = np.pi / long_side
    return (0.5 * bare(kappa) + 0.25 * bare(kappa + shift)
            + 0.25 * bare(kappa - shift))


def spectral_integral(truth, used_phase=None, ramp=0.0):
    """Expected output by convolution; no phase means ideal recovery."""
    total = np.zeros(len(pick))
    true_phase = instrument_phase(energy) - wave * origin
    for sign in (1, -1):
        kappa = k_pick[:, None] - sign * wave
        kernel = even_kernel(kappa)
        if used_phase is not None:
            delta = used_phase[pick][:, None] - sign * true_phase
            kernel = (kernel * np.cos(delta)
                      + 2 * odd_kernel(kappa, ramp) * np.sin(delta))
        total += kernel @ truth
    return total * dk / (2 * np.pi)


bg_ideal = spectral_integral(source)
film_ideal = spectral_integral(sample)

# Convolution formula against the algorithm: ramp, step and wrong phase.
ramp_mismatch = np.max(np.abs(
    film[pick] - spectral_integral(sample, film_phase, short_side)))
assert ramp_mismatch < 2e-4
step_bg, step_phase, _, _ = mertz(bg_signal, "step")
step_mismatch = np.max(np.abs(
    step_bg[pick] - spectral_integral(source, step_phase, 0.0)))
assert step_mismatch < 5e-4
added_phase = 0.05
wrong, wrong_phase, _, _ = mertz(film_signal, phase_error=added_phase)
wrong_mismatch = np.max(np.abs(
    wrong[pick] - spectral_integral(sample, wrong_phase, short_side)))
assert wrong_mismatch < 2e-4
line_zone = np.abs(grid_energy - centres[2]) < 0.003
wrong_change = np.max(np.abs(wrong / film - 1)[line_zone])

ramp_error = np.max(np.abs(bg[pick] - bg_ideal))
step_error = np.max(np.abs(step_bg[pick] - bg_ideal))
assert step_error > 5 * ramp_error

# Smooth-spectrum delay law.
relative_error = bg[pick] / bg_ideal - 1
delay_law = (instrument_delay(e_pick) - origin) / short_side
delay_mismatch = np.max(np.abs(relative_error - delay_law))
assert delay_mismatch < 4e-4
assert np.max(np.abs(delay_law)) > 10 * 4e-4

# Leading error of the low-resolution phase.
zone = (grid_energy > 0.08) & (grid_energy < 0.30)
e_zone = grid_energy[zone]
true_zone = instrument_phase(e_zone) - e_zone / hbar_c * origin
phase_error = np.angle(np.exp(1j * (bg_phase[zone] - true_zone)))
log_slope = (4 / e_zone - 4 * e_zone / source_energy**2) * hbar_c
phase_curvature = 2 * phase_quadratic / 0.2**2 * hbar_c**2
phase_law = np.pi**2 / (2 * short_side**2) * (
    (instrument_delay(e_zone) - origin) * log_slope + phase_curvature / 2)
phase_mismatch = np.max(np.abs(phase_error - phase_law))
assert phase_mismatch < 0.05 * np.max(np.abs(phase_law))

# Unit weight counts the two-sided centre twice.
flat_film = mertz(film_signal, "flat")[0]
flat_bg = mertz(bg_signal, "flat")[0]
low_resolution = sum(
    (2 * short_side * np.sinc((k_pick[:, None] - sign * wave)
                              * short_side / np.pi)) @ sample
    for sign in (1, -1)) * dk / (2 * np.pi)
flat_mismatch = np.max(np.abs(flat_film[pick] - film_ideal - low_resolution))
assert flat_mismatch < 5e-3

# Recovery of the known transmittance.
recovered = film[pick] / bg[pick]
ideal = film_ideal / bg_ideal
ratio_error = recovered / ideal - 1
single_rms = np.sqrt(np.mean(relative_error**2))
ratio_rms = np.sqrt(np.mean(ratio_error**2))
assert ratio_rms < 0.5 * single_rms
assert np.max(np.abs(recovered - ideal)) < 3e-3
film_at = np.argmin(np.abs(e_pick - centres[1]))
line_at = np.argmin(np.abs(e_pick - centres[2]))
flat_ratio = flat_film[pick] / flat_bg[pick]
assert -np.log(flat_ratio[line_at]) < -0.9 * np.log(ideal[line_at])

# Detector noise: propagated variance against a seeded random record.
noise_fraction = 1e-4
sigma = noise_fraction * np.max(np.abs(bg_signal))
rng = np.random.default_rng(1)
noisy = mertz(bg_signal + sigma * rng.standard_normal(len(path)))[0]
noise_seen = np.std((noisy - bg)[in_band])
noise_law = 2 * step * sigma * np.sqrt(np.sum(window**2) / 2)
assert abs(noise_seen / noise_law - 1) < 0.15

# Detector droop: response falls by this fraction at twice the mean light.
droop = 0.01
mean_bg = source.sum() * dk / np.pi
bent = []
for signal, truth in ((bg_signal, source), (film_signal, sample)):
    light = truth.sum() * dk / np.pi + signal
    reading = light * (1 - droop * light / (2 * mean_bg))
    bent.append(mertz(reading - reading[-1000:].mean())[0])
bent_ratio = bent[1][pick] / bent[0][pick]
droop_depth = -np.log(bent_ratio[film_at] / recovered[film_at])

# Beam divergence and reflections inside the wafer.
half_angle = 0.020
divergence_shift = centres[1] * (1 - np.cos(half_angle)) / 2
index, wafer_um = 3.4, 500.0
side_burst = 2 * index * wafer_um
reflectance = ((index - 1) / (index + 1))**2
single_pass = np.exp(-film_depth)
echo_depth = np.log((1 - reflectance**2 * single_pass**2)
                    / (1 - reflectance**2))

print(f"Sampling step: {step:.1f} um; samples: {len(path)}")
print(f"Highest unaliased energy: {np.pi * hbar_c / step:.3f} eV")
print(f"Burst position: {origin:.1f} um from nominal zero")
print(f"Short side a: {short_side:.1f} um; long side L: {long_side:.1f} um")
print(f"Apodized resolution (FWHM): {2*np.pi*hbar_c/long_side:.6f} eV"
      f" = {2*np.pi*hbar_c/long_side*per_cm:.2f} cm^-1")
print(f"Source peak energy: {source_energy:.2f} eV; peak spectrum: 1")
print(f"Phase constant: {phase_constant:.2f} rad;"
      f" linear path: {phase_shift_um:.2f} um")
print(f"Quadratic phase at 0.2 eV: {phase_quadratic:.2f} rad")
print(f"Film thickness (rough): {film_nm:.0f} nm;"
      f" absorption (rough): {absorption_per_cm:.1e} cm^-1")
for c, w, d in zip(centres, widths, depths):
    print(f"Band centre {c:.3f} eV = {c*per_cm:.0f} cm^-1;"
          f" FWHM {w:.3f} eV; optical depth {d:.3f}")
print("Energy (eV), transmittance: true, apodized, recovered")
for e in (0.080, 0.100, 0.120, 0.133, 0.150, 0.199, 0.200, 0.201, 0.300):
    j = np.argmin(np.abs(e_pick - e))
    true_t = np.exp(-np.interp(e_pick[j], energy, optical_depth))
    print(f"  {e_pick[j]:.5f}  {true_t:.5f}  {ideal[j]:.5f}"
          f"  {recovered[j]:.5f}")
print(f"Largest transmittance error: {np.max(np.abs(recovered-ideal)):.2e}")
print(f"RMS relative error, single beam: {single_rms:.2e};"
      f" ratio: {ratio_rms:.2e}")
print(f"Delay-law error range: {delay_law.min():.5f} to {delay_law.max():.5f}")
print(f"Largest departure from delay law: {delay_mismatch:.1e}")
print(f"Largest phase-estimate error: {np.max(np.abs(phase_error)):.2e} rad;"
      f" departure from law: {phase_mismatch:.1e} rad")
print(f"Convolution mismatch: ramp {ramp_mismatch:.1e},"
      f" step {step_mismatch:.1e}, wrong phase {wrong_mismatch:.1e}")
print(f"Largest background error / peak: ramp {ramp_error:.5f},"
      f" step {step_error:.5f}")
print(f"Narrow-line optical depth: apodized {-np.log(ideal[line_at]):.4f},"
      f" ramp {-np.log(recovered[line_at]):.4f},"
      f" unit weight {-np.log(flat_ratio[line_at]):.4f}")
print(f"Double-counting mismatch / source peak: {flat_mismatch:.1e}")
print(f"Added phase {added_phase:.2f} rad: largest relative change"
      f" near narrow line {wrong_change:.4f}")
print(f"Noise / burst: {noise_fraction:.1e}; spectral noise / peak:"
      f" seen {noise_seen:.2e}, formula {noise_law:.2e}")
print(f"Detector droop at twice mean light: {droop:.3f};"
      f" main-band depth change {droop_depth:.5f}")
print(f"Largest in-band transmittance change from droop:"
      f" {np.max(np.abs(bent_ratio-recovered)):.5f}")
print(f"Beam half-angle: {half_angle:.3f} rad;"
      f" main-band shift {-divergence_shift:.2e} eV")
print(f"Wafer (rough): {wafer_um:.0f} um, index {index:.1f};"
      f" side burst {side_burst:.0f} um")
print(f"Side burst inside record: {side_burst < long_side}")
print(f"Wafer-echo change of main-band optical depth: {echo_depth:.4f}")
print("all tests passed")
```

Running it gives:

```
Sampling step: 0.6 um; samples: 4352
Highest unaliased energy: 1.033 eV
Burst position: 1.2 um from nominal zero
Short side a: 154.8 um; long side L: 2455.8 um
Apodized resolution (FWHM): 0.000505 eV = 4.07 cm^-1
Source peak energy: 0.18 eV; peak spectrum: 1
Phase constant: 0.30 rad; linear path: 0.25 um
Quadratic phase at 0.2 eV: 0.60 rad
Film thickness (rough): 200 nm; absorption (rough): 3.0e+04 cm^-1
Band centre 0.100 eV = 807 cm^-1; FWHM 0.006 eV; optical depth 0.060
Band centre 0.133 eV = 1073 cm^-1; FWHM 0.009 eV; optical depth 0.600
Band centre 0.200 eV = 1613 cm^-1; FWHM 0.001 eV; optical depth 0.500
Energy (eV), transmittance: true, apodized, recovered
  0.07971  0.99447  0.99447  0.99447
  0.10002  0.93149  0.93168  0.93167
  0.12007  0.93599  0.93596  0.93596
  0.13306  0.54862  0.54910  0.54909
  0.15034  0.96259  0.96258  0.96258
  0.19902  0.89865  0.89392  0.89388
  0.20003  0.60854  0.63795  0.63830
  0.20104  0.90770  0.90362  0.90355
  0.29967  0.99954  0.99954  0.99953
Largest transmittance error: 3.51e-04
RMS relative error, single beam: 3.15e-03; ratio: 6.67e-05
Delay-law error range: -0.00382 to 0.00721
Largest departure from delay law: 9.4e-05
Largest phase-estimate error: 6.73e-04 rad; departure from law: 3.6e-06 rad
Convolution mismatch: ramp 1.8e-07, step 1.2e-14, wrong phase 2.0e-07
Largest background error / peak: ramp 0.00203, step 0.18376
Narrow-line optical depth: apodized 0.4495, ramp 0.4489, unit weight 0.2915
Double-counting mismatch / source peak: 7.6e-04
Added phase 0.05 rad: largest relative change near narrow line 0.0121
Noise / burst: 1.0e-04; spectral noise / peak: seen 8.46e-04, formula 8.09e-04
Detector droop at twice mean light: 0.010; main-band depth change 0.00062
Largest in-band transmittance change from droop: 0.00334
Beam half-angle: 0.020 rad; main-band shift -1.33e-05 eV
Wafer (rough): 500 um, index 3.4; side burst 3400 um
Side burst inside record: False
Wafer-echo change of main-band optical depth: 0.0657
all tests passed
```
